**Adatom and step in a stressed film: test of the inverse-distance energy**

The program tests \(W=-2(1-\nu^2)A\sigma h/(\pi Ex)\), where \(A\) is the adatom's isotropic in-plane force dipole, \(\sigma\) the film stress, \(h\) the step height, \(E\) and \(\nu\) the elastic constants, and \(x\) the distance from the step, positive on the lower terrace. It asserts that the line-force stress field is in equilibrium, is compatible and carries the right force. It asserts that finite point forces on a half-space reproduce \(W\) on both terraces to 0.1 %, and that the force pair parallel to the step contributes nothing. Further assertions cover the line dipole, a finite step segment and a staircase of steps. A finite-element solid with a real step profile must give opposite signs on the two terraces, with the mean strength within 5 % of the formula at 5 nm and within 2 % at 100 step heights. For the rough InP example the output gives +1.13 meV below and −1.13 meV above the step at 5 nm. The finite-element mean ratios are 1.013 and 1.000, while the part that is equal on both terraces is still 14 % of the formula at 5 nm and 4 % at 100 step heights.

## Numerical verification

```python
"""
Result under test: an adatom at distance x from a straight surface step has energy
    W(x) = -2 (1 - nu^2) A sigma h / (pi E x).
x > 0: lower terrace; x < 0: upper terrace; the step runs along y.
sigma: film stress (tension positive); h: step height; E, nu: isotropic constants;
A: in-plane isotropic force dipole of the adatom (positive pushes outward).
The step is a line force F = -sigma*h along x on an elastic half-space.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Rough inputs for a compressed InP film; the dipole is an assumed value.
young, poisson = 90.0, 0.30              # GPa, 1
film_stress = -1.0                       # GPa
step_height = 0.293                      # nm
dipole = 3.0                             # eV
film_thickness = 20.0                    # nm
substrate_stiffness_ratio = 1.25
c11, c12, c44 = 100.0, 56.0, 46.0        # GPa
surface_stress = 1.0                     # N/m = GPa nm
temperature = 870.0                      # K
segment_length = 50.0                    # nm
terrace_width = 50.0                     # nm
sample_distance = 5.0                    # nm
compliance = 2 * (1 - poisson**2) / (np.pi * young)   # 1/GPa


def formula_energy(x):
    """Energy in eV for x in nm."""
    return -compliance * dipole * film_stress * step_height / x


# Line-force field: equilibrium, compatibility and transmitted force.
X, Z = sp.symbols("X Z", positive=True)
R2 = X**2 + Z**2
sxx, sxz, szz = [-2 * X * p / (sp.pi * R2**2) for p in (X**2, X * Z, Z**2)]
assert sp.simplify(sp.diff(sxx, X) + sp.diff(sxz, Z)) == 0
assert sp.simplify(sp.diff(sxz, X) + sp.diff(szz, Z)) == 0
trace = sxx + szz
assert sp.simplify(sp.diff(trace, X, 2) + sp.diff(trace, Z, 2)) == 0
stress_xx = sp.lambdify((X, Z), sxx)
stress_xz = sp.lambdify((X, Z), sxz)
stress_zz = sp.lambdify((X, Z), szz)
pull_x = quad(lambda t: stress_xx(np.cos(t), np.sin(t)) * np.cos(t)
              + stress_xz(np.cos(t), np.sin(t)) * np.sin(t), 0, np.pi)[0]
pull_z = quad(lambda t: stress_xz(np.cos(t), np.sin(t)) * np.cos(t)
              + stress_zz(np.cos(t), np.sin(t)) * np.sin(t), 0, np.pi)[0]
assert abs(pull_x + 1) < 1e-9 and abs(pull_z) < 1e-9


# Adatom made of finite force pairs; surface response to tangential point forces.
shear = young / (2 * (1 + poisson))


def response_x(dx, dy, direction):
    """x displacement at offset (dx, dy) per unit surface force."""
    r = np.hypot(dx, dy)
    if direction == "x":
        value = (1 - poisson) / r + poisson * dx**2 / r**3
    else:
        value = poisson * dx * dy / r**3
    return value / (2 * np.pi * shear)


def pair_energy(x, line_force, pairs="xy", half_length=np.inf):
    """Minus the work of the adatom displacement on the line at x = 0."""
    arm = 0.01 * abs(x)
    force = dipole / (2 * arm)

    def displacement(y):
        total = 0.0
        for sign in (1, -1):
            if "x" in pairs:
                total += sign * force * response_x(-x - sign * arm, y, "x")
            if "y" in pairs:
                total += sign * force * response_x(-x, y - sign * arm, "y")
        return total

    integral = quad(displacement, -half_length, half_length,
                    epsabs=1e-12, epsrel=1e-9, limit=300)[0]
    return -line_force * integral


monopole = -film_stress * step_height    # GPa nm, along +x
pair_lower = pair_energy(sample_distance, monopole)
pair_upper = pair_energy(-sample_distance, monopole)
for x, value in ((sample_distance, pair_lower), (-sample_distance, pair_upper)):
    assert abs(value / formula_energy(x) - 1) < 1e-3   # finite force arms
yy_energy = pair_energy(sample_distance, monopole, pairs="y")
assert abs(yy_energy / pair_lower) < 1e-6

# Two opposite line forces: even, inverse-square correction.
spacing = 0.1
for x in (sample_distance, -sample_distance):
    numeric = (pair_energy(x - spacing / 2, 1 / spacing)
               - pair_energy(x + spacing / 2, 1 / spacing))
    assert abs(numeric / (compliance * dipole / x**2) - 1) < 2e-3

# Finite straight step and a train of equal descending steps.
segment_factor = pair_energy(sample_distance, monopole,
                             half_length=segment_length / 2) / pair_lower
segment_formula = (segment_length / 2) / np.hypot(sample_distance, segment_length / 2)
assert abs(segment_factor - segment_formula) < 1e-3
n = np.arange(-100000, 100001)
train_factor = sample_distance * np.sum(1 / (sample_distance - n * terrace_width))
phase = np.pi * sample_distance / terrace_width
assert abs(train_factor - phase / np.tan(phase)) < 1e-5


# Finite-element solid with an actual step; lengths in units of the step height.
def half_grid(end, growth):
    points, size = [0.0], 0.25
    while points[-1] < end:
        points.append(points[-1] + size)
        if points[-1] >= 1:
            size *= growth
    return np.array(points)


def solid_energy(stiffness, targets, growth=1.1, substrate_ratio=1.0):
    """Odd and even parts of the energy, relative to the isotropic formula.

    Unit prestress and unit dipole per length; each energy is the total with
    both force sets minus the totals with each set alone.
    """
    side = half_grid(3000.0, growth)
    xs = np.concatenate((-side[:0:-1], side))
    zs = np.concatenate((-side[:0:-1], np.linspace(0, 1, 5)))
    nx, nz = len(xs), len(zs)
    zero_x, zero_z = len(side) - 1, len(side) - 1
    i, j = [a.ravel() for a in np.meshgrid(np.arange(nx - 1), np.arange(nz - 1),
                                           indexing="ij")]
    keep = ~((i >= zero_x) & (j >= zero_z))
    i, j = i[keep], j[keep]
    width, height = xs[i + 1] - xs[i], zs[j + 1] - zs[j]
    depth = -(zs[j] + zs[j + 1]) / 2
    in_film = depth < film_thickness / step_height
    scale = np.where(in_film, 1.0, substrate_ratio)
    nodes = np.stack((i * nz + j, (i + 1) * nz + j,
                      (i + 1) * nz + j + 1, i * nz + j + 1), axis=1)
    dofs = np.stack((2 * nodes, 2 * nodes + 1), axis=2).reshape(len(i), 8)
    element = np.zeros((len(i), 8, 8))
    load = np.zeros((len(i), 8))
    gauss = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for s in gauss:
        for t in gauss:
            dx = np.array([-(1 - t), 1 - t, t, -t]) / width[:, None]
            dz = np.array([-(1 - s), -s, s, 1 - s]) / height[:, None]
            strain = np.zeros((len(i), 3, 8))
            strain[:, 0, 0::2] = dx
            strain[:, 1, 1::2] = dz
            strain[:, 2, 0::2] = dz
            strain[:, 2, 1::2] = dx
            weight = 0.25 * width * height
            stress = np.matmul(stiffness, strain)
            element += (weight * scale)[:, None, None] * np.matmul(
                strain.transpose(0, 2, 1), stress)
            load -= (weight * in_film)[:, None] * strain[:, 0, :]
    size = 2 * nx * nz
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    matrix = coo_matrix((element.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    step_load = np.bincount(dofs.ravel(), weights=load.ravel(), minlength=size)
    used = np.unique(nodes)
    free_nodes = used[(used // nz > 0) & (used // nz < nx - 1) & (used % nz > 0)]
    free = np.sort(np.concatenate((2 * free_nodes, 2 * free_nodes + 1)))
    matrix = matrix[free][:, free].tocsc()
    solver = splu(matrix, permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})

    def total_energy(force):
        u = solver.solve(force)
        return 0.5 * u @ (matrix @ u) - force @ u

    step_force = step_load[free]
    step_total = total_energy(step_force)
    results = []
    for target in targets:
        k = np.searchsorted(side, target, side="right") - 1
        inner, outer = side[k], side[k + 1]
        mean_inverse = np.log(outer / inner) / (outer - inner)
        ratios = []
        for sign, level in ((1, zero_z), (-1, nz - 1)):
            force = np.zeros(size)
            force[2 * ((zero_x + sign * (k + 1)) * nz + level)] = sign / (outer - inner)
            force[2 * ((zero_x + sign * k) * nz + level)] = -sign / (outer - inner)
            force = force[free]
            energy = total_energy(step_force + force) - step_total - total_energy(force)
            ratios.append(energy / (-compliance * sign * mean_inverse))
        results.append((sum(ratios) / 2, (ratios[0] - ratios[1]) / 2))
    return results


lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
isotropic = np.array([[lame + 2 * shear, lame, 0],
                      [lame, lame + 2 * shear, 0], [0, 0, shear]])
# Cubic crystal, (001) surface, step along a <110> direction.
cubic = np.array([[(c11 + c12 + 2 * c44) / 2, c12, 0],
                  [c12, c11, 0], [0, 0, c44]])
near, far = sample_distance / step_height, 100.0
(near_odd, near_even), (far_odd, far_even) = solid_energy(isotropic, (near, far))
coarse_odd, coarse_even = solid_energy(isotropic, (near,), growth=1.2)[0]
cubic_odd = solid_energy(cubic, (near,))[0][0]
stiff_odd = solid_energy(isotropic, (near,),
                         substrate_ratio=substrate_stiffness_ratio)[0][0]
# Tolerances cover second-order step-height terms and cells about x/10 wide.
assert abs(near_odd - 1) < 0.05
assert abs(far_odd - 1) < 0.02
# Both ratios positive means opposite energy signs on the two terraces.
assert near_odd > abs(near_even) and far_odd > abs(far_even)
assert abs(far_even) < abs(near_even)
assert abs(coarse_odd - near_odd) < 0.05

gpa_to_ev_nm3 = 1e9 * 1e-27 / constants.e
thermal = constants.k * temperature / constants.e
biaxial = c11 + c12 - 2 * c12**2 / c11
lower, upper = formula_energy(sample_distance), formula_energy(-sample_distance)

print(f"Young modulus: {young:.1f} GPa; Poisson ratio: {poisson:.2f}")
print(f"film stress: {film_stress:.2f} GPa; step height: {step_height:.3f} nm")
print(f"adatom dipole (assumed): {dipole:.2f} eV")
print(f"cubic constants C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"elastic film strain from cubic biaxial modulus: {100*film_stress/biaxial:.2f} %")
print(f"step force along +x: {monopole:.3f} N/m")
print(f"step force along +x: {monopole*gpa_to_ev_nm3:.3f} eV/nm^2")
print(f"energy times distance, W*x: {1000*lower*sample_distance:.3f} meV nm")
for x in (2.0, 5.0, 10.0, 20.0):
    strain = compliance * film_stress * step_height / x
    print(f"x = {x:.0f} nm: step strain on lower terrace {100*strain:.4f} %")
    print(f"  W lower {1000*formula_energy(x):+.3f} meV, "
          f"upper {1000*formula_energy(-x):+.3f} meV")
print(f"sample distance for all checks below: {sample_distance:.1f} nm")
print(f"point-force W: lower {1000*pair_lower:+.4f}, upper {1000*pair_upper:+.4f} meV")
print(f"yy force pair share of W: {abs(yy_energy/pair_lower):.1e}")
print(f"temperature: {temperature:.0f} K; thermal energy: {1000*thermal:.2f} meV")
print(f"|W|/thermal energy: {abs(lower)/thermal:.4f}")
print(f"population ratio upper/lower: {np.exp((lower-upper)/thermal):.4f}")
print("finite-element energy divided by formula:")
print(f"  odd part at sample distance: {near_odd:.4f}")
print(f"  even part at sample distance: {near_even:+.4f}")
print(f"  odd part at {far:.0f} step heights: {far_odd:.4f}")
print(f"  even part at {far:.0f} step heights: {far_even:+.4f}")
print(f"  shift of odd part, coarse minus fine mesh: {coarse_odd-near_odd:+.4f}")
print(f"  shift of even part, coarse minus fine mesh: {coarse_even-near_even:+.4f}")
print(f"change by cubic anisotropy at fixed stress: {100*(cubic_odd/near_odd-1):+.2f} %")
print(f"film thickness: {film_thickness:.0f} nm; "
      f"substrate/film stiffness: {substrate_stiffness_ratio:.2f}")
print(f"change by stiffer substrate: {100*(stiff_odd/near_odd-1):+.2f} %")
print(f"surface stress for step dipole estimate: {surface_stress:.1f} N/m")
print(f"distance where step dipole equals monopole: {surface_stress/abs(film_stress):.2f} nm")
print(f"step dipole/monopole size at sample distance: "
      f"{100*surface_stress/abs(film_stress*sample_distance):.1f} %")
print(f"straight segment length: {segment_length:.0f} nm; factor on W: {segment_factor:.4f}")
print(f"terrace width in step train: {terrace_width:.0f} nm; factor on W: {train_factor:.4f}")
print(f"finite-strain scale |stress|/E: {100*abs(film_stress)/young:.2f} %")
print("finished without a failed check")
```

Printed output:

```
Young modulus: 90.0 GPa; Poisson ratio: 0.30
film stress: -1.00 GPa; step height: 0.293 nm
adatom dipole (assumed): 3.00 eV
cubic constants C11, C12, C44: 100, 56, 46 GPa
elastic film strain from cubic biaxial modulus: -1.07 %
step force along +x: 0.293 N/m
step force along +x: 1.829 eV/nm^2
energy times distance, W*x: 5.658 meV nm
x = 2 nm: step strain on lower terrace -0.0943 %
  W lower +2.829 meV, upper -2.829 meV
x = 5 nm: step strain on lower terrace -0.0377 %
  W lower +1.132 meV, upper -1.132 meV
x = 10 nm: step strain on lower terrace -0.0189 %
  W lower +0.566 meV, upper -0.566 meV
x = 20 nm: step strain on lower terrace -0.0094 %
  W lower +0.283 meV, upper -0.283 meV
sample distance for all checks below: 5.0 nm
point-force W: lower +1.1317, upper -1.1317 meV
yy force pair share of W: 1.1e-16
temperature: 870 K; thermal energy: 74.97 meV
|W|/thermal energy: 0.0151
population ratio upper/lower: 1.0306
finite-element energy divided by formula:
  odd part at sample distance: 1.0127
  even part at sample distance: -0.1354
  odd part at 100 step heights: 0.9999
  even part at 100 step heights: -0.0359
  shift of odd part, coarse minus fine mesh: -0.0020
  shift of even part, coarse minus fine mesh: -0.0027
change by cubic anisotropy at fixed stress: -5.85 %
film thickness: 20 nm; substrate/film stiffness: 1.25
change by stiffer substrate: -0.56 %
surface stress for step dipole estimate: 1.0 N/m
distance where step dipole equals monopole: 1.00 nm
step dipole/monopole size at sample distance: 20.0 %
straight segment length: 50 nm; factor on W: 0.9806
terrace width in step train: 50 nm; factor on W: 0.9669
finite-strain scale |stress|/E: 1.11 %
finished without a failed check
```
